# When a thin insulating layer strengthens Fermi-level pinning before weakening it

**Question**

I am trying to understand why an ultrathin insulator between a metal and n-type silicon should depin the Fermi level. The argument I know is that metal-induced states at the silicon surface become less dense as the metal moves away, so the barrier follows the metal work function more closely.

But moving the metal away also lengthens the dipole between the surface charge and its image in the metal. Suppose the state density falls as $D_0e^{-t/L}$ with inserted thickness $t$, while the dipole distance grows from $d_0$ to $d_0+t$. I am told that for $L>d_0$ the pinning gets stronger first. I can see two competing factors, but not how they enter the measured pinning factor, or whether the permittivity of the insert matters. Does the contact eventually recover, and could this happen for realistic numbers, say with thin ZnO on silicon?

**Answer**

The two factors enter as a product, because pinning depends on the potential drop caused by the surface charge, and that drop is charge times distance divided by permittivity. So start with the electrostatics.

**From surface charge to pinning factor**

Measure energies at the silicon surface as depths below its conduction edge. The Fermi level lies at depth $\phi_B$, which is the electron barrier, and the states are neutral when filled up to depth $\phi_N$. Let $\phi_M$ be the metal work function and $\chi$ the silicon electron affinity.

Take a state density $D$, per area and energy, that is constant between these two levels. If $\phi_B<\phi_N$, the Fermi level is above the neutrality level and extra electrons occupy the states. The sheet charge is therefore

$$
\sigma=-eD(\phi_N-\phi_B).
$$

Neglect the silicon depletion charge for now. The metal then carries $-\sigma$, and the displacement has magnitude $|\sigma|$ throughout the region between the charges. Let the original layer have thickness $d_0$ and relative permittivity $\varepsilon_g$, and the insert thickness $t$ and permittivity $\varepsilon_i$. The field in each layer is $|\sigma|/(\varepsilon_0\varepsilon)$, so the two potential drops add.

For negative $\sigma$, electron energy rises from the metal towards the silicon. This raises the silicon conduction edge and adds to the barrier:

$$
\phi_B=\phi_M-\chi+u(\phi_N-\phi_B),
$$

$$
u=\frac{e^2D}{\varepsilon_0}
\left(\frac{d_0}{\varepsilon_g}+\frac{t}{\varepsilon_i}\right).
$$

One factor $e$ comes from the charge, the other from converting potential to electron energy. If $\phi_B>\phi_N$, both the charge and the energy shift change sign, so the equation still holds.

Collect the terms in $\phi_B$:

$$
(1+u)\phi_B=\phi_M-\chi+u\phi_N.
$$

Divide by $1+u$ and define $S=1/(1+u)$. Since $u/(1+u)=1-S$,

$$
\phi_B=S(\phi_M-\chi)+(1-S)\phi_N,
\qquad
\frac{d\phi_B}{d\phi_M}=S.
$$

The derivative is taken at fixed thickness and state density. Thus $S=1$ means no pinning, and $S$ near zero means strong pinning. Within this model, $u$ alone measures the pinning strength.

**Which effect wins at first?**

Put $D=D_0e^{-t/L}$ into $u$ and factor out its initial value $u_0=e^2D_0d_0/(\varepsilon_0\varepsilon_g)$:

$$
\frac{u(t)}{u_0}
=\left(1+\frac{t}{a}\right)e^{-t/L},
\qquad
a=\frac{\varepsilon_i}{\varepsilon_g}d_0.
$$

The length $a$ is the thickness of insert that would give the same potential drop as the original layer. It equals $d_0$ only when the permittivities match, so the permittivity does matter.

Taking the logarithm turns the product into a sum, and differentiation gives

$$
\frac{u'}{u}=\frac{1}{a+t}-\frac1L .
$$

The first term is the relative gain in dipole length, the second the relative loss of states. To translate this into $S$, differentiate $S=1/(1+u)$:

$$
S'=-\frac{u'}{(1+u)^2}
=-S(1-S)\left(\frac1{a+t}-\frac1L\right),
$$

where I used $u/(1+u)^2=S(1-S)$. At $t=0$ the bracket is $1/a-1/L$, which is positive if $L>a$. Then $S$ falls and pinning strengthens first. For equal permittivities this is your condition $L>d_0$.

The bracket decreases steadily with $t$ and vanishes once, at

$$
t_*=L-a.
$$

So $S$ has a single minimum there and rises afterwards. If $L\le a$, the bracket is negative for every $t>0$, and depinning is monotonic. At $L=a$ the initial slope is zero, but there is no initial fall.

**How strong is the effect, and when does it end?**

At the minimum $a+t_*=L$, so $1+t_*/a=L/a$ and $t_*/L=1-a/L$. Hence

$$
\frac{u(t_*)}{u_0}=\frac{L}{a}\,e^{a/L-1}.
$$

The original pinning returns when $(1+t/a)e^{-t/L}=1$, or $(a+t)e^{-t/L}=a$. Multiply by $-e^{-a/L}/L$ and set $z=-(a+t)/L$:

$$
ze^z=-\frac aL e^{-a/L}.
$$

This is the defining equation of the Lambert function, $z=W$. For $L>a$ it has two real solutions. The branch $W_0$, with $z>-1$, gives $z=-a/L$, which is the starting point $t=0$. The branch $W_{-1}$, with $z<-1$, gives the return:

$$
t_r=-L\,W_{-1}\!\left(-\frac aL e^{-a/L}\right)-a.
$$

Between $0$ and $t_r$ the insert makes pinning worse than no insert at all. Beyond $t_r$ it gives net depinning. As long as silicon depletion is neglected, $S$ then tends to 1 because the exponential eventually beats the linear factor.

Near the threshold the effect is weak. Write $L=a(1+\eta)$ with small positive $\eta$. The logarithm of the peak ratio is

$$
\ln(1+\eta)+\frac1{1+\eta}-1
\simeq\left(\eta-\frac{\eta^2}{2}\right)+(-\eta+\eta^2)
=\frac{\eta^2}{2}.
$$

The linear terms cancel, so slightly exceeding the threshold produces only a second-order increase in $u$. In the same limit, expanding $\ln(1+t/a)=t/L$ to second order in $t/a$ gives $t_r\simeq2(L-a)$, twice the thickness at the minimum.

**Numbers for thin ZnO on n-type silicon**

Take these rough values, with a favourably long decay length that is examined below:

- $D_0=5\times10^{14}\ \mathrm{eV^{-1}\,cm^{-2}}$, $d_0=0.20$ nm and $L=0.40$ nm;
- $\varepsilon_g=\varepsilon_i=8.5$, so $a=0.20$ nm;
- $\phi_M=4.30$ eV, $\chi=4.05$ eV and $\phi_N=0.75$ eV.

With the density expressed per eV, one factor of $e$ cancels numerically:

$$
u_0=\frac{(1.602\times10^{-19})(5\times10^{18})(0.20\times10^{-9})}
{(8.5)(8.854\times10^{-12})}=2.13,
$$

and $S_0=1/3.13=0.320$. The strongest pinning occurs at $t_*=0.40-0.20=0.20$ nm. There $u$ has increased by the factor $2e^{-1/2}=1.213$, so $S=1/(1+2.58)=0.279$. The return thickness is $t_r=0.503$ nm.

For the barrier, use $\phi_B=\phi_N-S(\phi_N-\phi_M+\chi)=0.75-0.50S$ in eV. It rises from 0.590 to 0.610 eV, by 20 meV. At 300 K this alone would multiply a thermionic current by 0.46. The rise occurs because this metal's unpinned barrier, 0.25 eV, lies below $\phi_N$. With $\phi_M-\chi>\phi_N$, stronger pinning would lower the barrier instead.

I tested these results against a self-consistent solution with Fermi occupation at 300 K and a discretized Poisson equation, obtaining $S$ by changing $\phi_M$ by $\pm0.02$ eV. It put the minimum at 0.200 nm and the return at 0.503 nm.

A thickness of 0.20 nm is less than one ZnO bilayer, roughly 0.26 nm, so compare whole bilayers:

$$
\frac{u}{u_0}=2.30\,e^{-0.65}=1.20
\quad\Rightarrow\quad S=0.281
\quad\text{(one bilayer)},
$$

$$
\frac{u}{u_0}=3.60\,e^{-1.30}=0.98
\quad\Rightarrow\quad S=0.324
\quad\text{(two bilayers)}.
$$

In this model the first bilayer strengthens pinning, and the second brings it back almost to its starting value. At 1 nm, $S=0.488$. Someone comparing only the bare contact with the 1 nm contact would miss the reversal.

**Why a high-k insert can behave differently**

Keep everything fixed, including $L$, but set $\varepsilon_i=30$. Then $a=(30/8.5)(0.20)=0.706$ nm, which exceeds $L=0.40$ nm. Added thickness now costs little potential drop, so the loss of states wins from the start. An insert 0.26 nm thick gives $S=0.397$, compared with 0.281 for permittivity 8.5. A real change of material would also change $L$, so this comparison isolates the permittivity.

**Is the decay length plausible?**

For a state at energy $E_b$ below the insulator's conduction edge, and with no wavevector along the interface, the one-band equation is $\psi''=\kappa^2\psi$, with $\kappa=\sqrt{2mE_b}/\hbar$. The density $|\psi|^2$ falls as $e^{-2\kappa t}$, so

$$
L=\frac1{2\kappa}=\frac{\hbar}{2\sqrt{2mE_b}} .
$$

With a ZnO effective mass of 0.28 electron masses, $L=0.40$ nm requires $E_b=0.21$ eV. If the ZnO conduction edge lies roughly 0.40 eV below that of silicon, the initial Fermi level is $0.59-0.40=0.19$ eV below the ZnO edge, so the value is consistent for such states if the ZnO edge is taken as flat. It is nevertheless a long decay length, which depends on a low barrier. Since $L\propto E_b^{-1/2}$, halving it to the threshold value 0.20 nm requires four times the barrier, about 0.85 eV at the same mass. A higher barrier would remove the reversal for this $a$.

A low barrier is not sufficient, however. A wavevector $k_\parallel$ along the interface changes the decay constant to $\kappa=\sqrt{2mE_b/\hbar^2+k_\parallel^2}$, so these states decay faster. If the states are spread evenly over a disc of radius $3\ \mathrm{nm^{-1}}$ in $k_\parallel$, the initial decay length of their total density is already down to 0.21 nm, close to the threshold. Spread over the whole surface Brillouin zone of Si(100), they would give about 0.08 nm and no reversal, although the one-band equation is crude at such large wavevectors. The value 0.40 nm therefore assumes that the states that matter lie near $k_\parallel=0$, which is not shown here for a real contact.

Even at $k_\parallel=0$, the charged states do not all have the same $L$. It is 0.42 nm at the initial Fermi level and 0.31 nm at the neutrality level. A self-consistent calculation with this energy dependence still gives a barrier that rises first, but by 15 meV instead of 20 meV, with its peak at 0.16 nm. At that thickness $S=0.278$. The barrier depends on the total charge between the two levels, whereas $S$ responds to the density near the Fermi level, where the decay is slower. This also undermines the later recovery of $S$. As the barrier falls, the Fermi level approaches the ZnO edge, where states decay ever more slowly. $S$ is still only 0.30 at 1 nm and drops to 0.14 at 3 nm instead of approaching 1. At 3 nm the Fermi level is about 0.05 eV below the edge, and about three quarters of $u$ comes from thermally occupied states above the edge, which this model lets keep the full density $D_0$ at the silicon surface. That is a crude assumption, so the value at 3 nm shows only that recovery is not assured.

Both estimates ignore the tilt of the ZnO edge in the dipole field, which is not small. Suppose the insert adjoins the silicon. At $t_*$ half of the total drop of 0.36 eV lies across the ZnO, so its edge is 0.18 eV lower at the metal side. The barrier for electrons at the Fermi level then shrinks from 0.21 eV to about 0.03 eV across the layer. At $t_r$ the drop across the ZnO is about 0.24 eV, more than the 0.19 eV barrier, so the Fermi level lies above the edge at the metal side. A lower barrier means slower decay. This favours the initial reversal but delays the return of the barrier to its initial value, so the return thickness found above belongs to the assumed exponential law and is not a prediction for ZnO.

**What this says about a real contact**

The state density and initial distance are of the usual order for metal-induced states on silicon, and the ZnO mass and permittivity are ordinary bulk values. The permittivity of the original layer is less certain: it was simply set equal to that of ZnO. With the other values fixed, the reversal requires $\varepsilon_g>\varepsilon_i d_0/L=4.25$. For $\varepsilon_g=4$, $S$ rises from the start. Besides the fixed decay length, a weak assumption is that one or two bilayers have bulk properties and an abrupt interface. Interfacial silicon oxide, chemical dipoles or passivation could change $D_0$, $a$ and $L$ together. I cannot give a reliable size for that change; it could remove the effect. The numbers show that the reversal occurs in this model for the state density, decay length and permittivities chosen. They do not establish it, or the later recovery, for a particular ZnO contact.

The other omissions can be sized:

- **Silicon depletion.** For $10^{17}\ \mathrm{cm^{-3}}$ donors, its charge is 0.12 µC/cm², against 12.8 µC/cm² in the surface states. It lowers the initial barrier by 1 meV, and $S$ still falls, from 0.319 to 0.279. The bulk Fermi level is 0.146 eV below the conduction edge, so the silicon is nondegenerate. Depletion matters more for thick inserts, because its charge also acts across the growing distance: with the same fixed decay length, $S$ is about 0.86 at 3 nm and falls to about 0.63 at 10 nm instead of approaching 1.
- **Image force.** The usual formula, with the metal at the silicon surface, gives a lowering of 37 meV. Between the bare contact and the pinning maximum, the change of field alone alters this by 0.4 meV. Inserting 0.20 nm of permittivity 8.5 moves the image plane back by about $0.20\times11.7/8.5=0.28$ nm, where 11.7 is the permittivity of silicon. This reduces the lowering by roughly the silicon surface field times that distance, about 3 meV.
- **Donors in ZnO.** At $10^{18}\ \mathrm{cm^{-3}}$, one bilayer contains about $7\times10^{-4}$ of the surface-state charge. The ratio grows in proportion to the doping.
- **Dipole field.** It is 17 MV/cm initially and 9 MV/cm at the minimum of $S$, which is high even by the standards of good thick insulators. A bulk breakdown criterion does not carry over directly to a subnanometre equilibrium dipole, but a constant permittivity is doubtful at such fields.

The current needs a separate check. Electrons that cross the barrier thermally have energies above the silicon conduction edge, hence at least 0.40 eV above the ZnO edge. Those with a small wavevector along the interface therefore do not have to tunnel through the ZnO. Electrons from silicon valleys at large $k_\parallel$ may have to, unless scattering at the interface changes that wavevector. With two bilayers and the fixed decay length, the barrier is only about 2 meV below its initial value, which would raise the thermionic current by less than a tenth. Neither the size nor the sign of this change is secure. With the energy-dependent decay and a flat ZnO edge the barrier at two bilayers lies about 13 meV below its initial value, while a rough WKB estimate that includes the tilt leaves it about 30 meV above. Electrons near the Fermi level, which carry the current when the silicon is so heavily doped that its barrier is thin, do face the ZnO barrier. For them the fixed decay length gives a factor $e^{-t/L}$ of 0.52 for one bilayer and 0.27 for two; the tilt lowers the ZnO barrier and makes the loss smaller. In such heavily doped silicon the depletion charge is no longer negligible either, and it can delay the recovery of $S$ beyond $t_r$. Passing $t_r$ therefore ensures weaker pinning only in the simple model without depletion, and even there it does not ensure a better contact.

**Two ways the simple recovery can fail**

First, suppose a density $D_r$ of native interface states, with the same neutrality level, does not decay. Then

$$
u\propto(a+t)\left(D_0e^{-t/L}+D_r\right).
$$

Its derivative at $t=0$ is proportional to $D_0+D_r-aD_0/L$, so pinning strengthens first when

$$
L>a\frac{D_0}{D_0+D_r}.
$$

For $D_r=10^{13}\ \mathrm{eV^{-1}\,cm^{-2}}$ the threshold moves only from 0.200 to 0.196 nm. At large $t$, however, $u$ grows in proportion to $D_rt$. The contact pins again, and the limit $S\to1$ is lost.

Second, the decay law fails when the metal Fermi level reaches the ZnO conduction edge. With a flat edge this would happen at $\phi_B=0.40$ eV, but the tilt makes it happen earlier at the metal side. With a flat edge, states at that energy could propagate through the whole layer. With the tilt, only the part nearest the metal is allowed at first: at $t_r$ this is about a fifth of the ZnO, and the rest is still a barrier. In either case a fixed exponential no longer describes the states.

The remaining digits are in the numerical output below.

## Computed results

```
State density D0: 5.00e+14 1/(eV cm2)
Initial distance d0: 0.20 nm
Decay length L: 0.40 nm
Permittivity, initial layer: 8.5
Permittivity, ZnO: 8.5
Metal work function: 4.30 eV
Silicon affinity: 4.05 eV
Neutrality-level depth: 0.75 eV
Scaled initial distance a: 0.200 nm
Pinning strength u, t=0: 2.1288
S, t=0: 0.3196
Initial slope of S: -0.5436 1/nm
Thickness of strongest pinning: 0.2000 nm
Same, self-consistent search: 0.2000 nm
Peak/initial pinning strength: 1.2131
Minimum S: 0.2791
Return thickness: 0.5026 nm
Same, self-consistent root: 0.5026 nm
Barrier, t=0: 0.5902 eV
Barrier at minimum S: 0.6104 eV
Barrier rise: 20.23 meV
Thermal current factor from rise: 0.4572
ZnO bilayer thickness, rough: 0.26 nm
S, one bilayer: 0.2812
S, two bilayers: 0.3238
S, t=1 nm: 0.4882
High-k permittivity: 30.0
Scaled distance a, high-k: 0.7059 nm
S, high-k, one-bilayer thickness: 0.3967
Largest S error in 300 K test: 5.7e-10
Residual density considered: 1.0e+13 1/(eV cm2)
Threshold L with residual states: 0.1961 nm
ZnO effective mass / electron mass: 0.28
ZnO edge below Si edge, rough: 0.40 eV
Barrier in ZnO implied by L: 0.2126 eV
L from Schroedinger equation: 0.4000 nm
L at initial Fermi level: 0.4229 nm
L at neutrality level: 0.3118 nm
Energy-dependent L: peak thickness: 0.1587 nm
Energy-dependent L: barrier rise: 14.88 meV
Energy-dependent L: S at that peak: 0.2781
Silicon donors: 1.0e+17 1/cm3
Bulk Fermi depth below Si edge: 0.1458 eV
Surface-state charge magnitude, t=0: 12.8017 uC/cm2
Depletion charge, t=0: 0.1177 uC/cm2
Barrier shift by depletion, t=0: -1.00 meV
S with depletion, t=0: 0.3192
S with depletion, strongest pinning: 0.2786
Image lowering, t=0: 37.40 meV
Image-lowering change to minimum S: 0.428 meV
Dipole field, t=0: 17.01 MV/cm
Dipole field at minimum S: 9.01 MV/cm
Tunnelling factor, one bilayer: 0.5220
Tunnelling factor, two bilayers: 0.2725
ZnO donors assumed: 1.0e+18 1/cm3
ZnO donor/state charge, one bilayer: 7.1e-04
```
